Dear colleague,

If an oxide is etched by HF monomer with order $m$, and the vapour is an equilibrium mixture of HF and $(\mathrm{HF})_6$, then the slope you obtain by plotting the logarithm of the etch rate against the logarithm of the total HF-species pressure is $m/(1+5y)$. Here $y$ is the mole fraction of hexamer among the HF species, with the diluent left out of the count. I derive this below, find the slopes for two other measures of the amount of HF, and evaluate all three for a model nitrogen-diluted vapour.

\section*{Premises and conventions}

The derivation rests on four premises, which also define its range of validity.

\begin{enumerate}
\item The gas is an ideal mixture of monomer, hexamer and inert nitrogen, with partial pressures $p_1$, $p_6$ and $p_N$. It does not condense, and its temperature $T$ is uniform and the same at every point of a pressure series.
\item The association reaction $6\,\mathrm{HF}\rightleftharpoons(\mathrm{HF})_6$ is at equilibrium.
\item The gas next to the oxide has the composition of the gas in the chamber. The model thus contains no depletion by etching, and it omits the etch products from the pressure balance.
\item The steady etch rate $v$ is a power of the monomer pressure,
\begin{equation}\label{eq:rate}
v=k\,p_1^{\,m},\qquad m>0,
\end{equation}
where $k$ and $m$ are independent of all three partial pressures. The hexamer neither etches nor blocks the surface.
\end{enumerate}

I write $P$ for the total HF-species pressure and $p_t$ for the chamber pressure:
\begin{equation}\label{eq:pressures}
P=p_1+p_6,\qquad p_t=P+p_N .
\end{equation}
In $P$ a hexamer counts as one molecule. Its mole fractions among the HF species and in the whole gas are, respectively,
\begin{equation}\label{eq:fractions}
y=\frac{p_6}{P},\qquad z=\frac{p_6}{p_t}=y\,\frac{P}{p_t},
\end{equation}
so that $p_1=(1-y)P$, and $z<y$ whenever nitrogen is present. The apparent order is the local logarithmic slope
\begin{equation}\label{eq:defn}
n=\left(\frac{\partial\ln v}{\partial\ln P}\right)_T .
\end{equation}
All derivatives below are taken at fixed $T$. The logarithm of a dimensional quantity is understood to be taken after division by a fixed unit, which drops out of every slope.

\section*{Composition of the vapour}

By the first premise, the molar chemical potential of each HF species is
\begin{equation}\label{eq:mu}
\mu_j=\mu_j^\circ(T)+RT\ln\frac{p_j}{p^\circ},\qquad j=1,\,6,
\end{equation}
where $R$ is the gas constant and $p^\circ$ the standard pressure. Converting an amount $6\,d\xi$ of monomer into an amount $d\xi$ of hexamer, at fixed temperature and chamber pressure, changes the Gibbs energy by $(\mu_6-6\mu_1)\,d\xi$. At equilibrium the Gibbs energy is stationary, so $\mu_6=6\mu_1$. With $\Delta G^\circ=\mu_6^\circ-6\mu_1^\circ$, substitution of (\ref{eq:mu}) gives
\begin{equation}
\Delta G^\circ+RT\ln\frac{p_6}{p^\circ}=6RT\ln\frac{p_1}{p^\circ}.
\end{equation}
Dividing by $RT$ and exponentiating, we obtain the law of mass action in the form
\begin{equation}\label{eq:massaction}
p_6=\frac{p_1^{\,6}}{p_*^{\,5}},\qquad
p_*=p^\circ\exp\left(\frac{\Delta G^\circ}{5RT}\right).
\end{equation}
The pressure $p_*$ is a function of temperature and carries the same information as the equilibrium constant. Setting $p_1=p_*$ gives $p_6=p_1$, so $p_*$ is the monomer pressure at which the two species are equally numerous.

In terms of the reduced monomer pressure $u=p_1/p_*$, equations (\ref{eq:pressures}), (\ref{eq:fractions}) and (\ref{eq:massaction}) become
\begin{equation}\label{eq:reduced}
\frac{P}{p_*}=u+u^6,\qquad y=\frac{u^5}{1+u^5}.
\end{equation}
The function $u+u^6$ starts at zero, grows without bound, and has the positive derivative $1+6u^5$ for $u>0$. Each positive $P$ therefore determines one positive $u$, and this root is a differentiable function of $P$. The second relation gives $u^5=y/(1-y)$, and inserting this in $P=p_*u/(1-y)$ eliminates $u$:
\begin{equation}\label{eq:Py}
\left(\frac{P}{p_*}\right)^5=\frac{y}{(1-y)^6}.
\end{equation}
The nitrogen pressure appears in neither (\ref{eq:reduced}) nor (\ref{eq:Py}). At given $P$ and $T$, the monomer pressure, the fraction $y$ and the etch rate are consequently independent of the amount of nitrogen. You may vary $P$ at fixed $p_N$, or compensate with nitrogen to keep $p_t$ fixed, and the curve $v(P)$ is the same.

\section*{The apparent order}

The rate and the total pressure are both explicit functions of $p_1$, so I use $\ln p_1$ as the independent variable. Equations (\ref{eq:rate}) and (\ref{eq:massaction}) give
\begin{equation}\label{eq:basic}
\frac{d\ln v}{d\ln p_1}=m,\qquad
\frac{dp_1}{d\ln p_1}=p_1,\qquad
\frac{dp_6}{d\ln p_1}=6p_6 .
\end{equation}
Adding the last two relations and dividing by $P$ yields
\begin{equation}\label{eq:dP}
\frac{d\ln P}{d\ln p_1}=\frac{p_1+6p_6}{P}=(1-y)+6y=1+5y .
\end{equation}
This derivative is positive, so the chain rule allows us to divide the first relation of (\ref{eq:basic}) by it. The result is
\begin{equation}\label{eq:result}
\boxed{\,n=\frac{m}{1+5y}\,}
\end{equation}
with $y$ fixed by (\ref{eq:Py}).

The denominator $(1-y)\times1+y\times6$ is the mean number of HF units in an HF-species molecule. Equation (\ref{eq:dP}) says that a small relative increase of the monomer pressure requires a relative increase of $P$ that is larger by this factor, because the hexamer pressure rises six times as fast on a logarithmic scale. If your gas analysis reports the whole-gas fraction $z$, convert it by $y=zp_t/P$ before using (\ref{eq:result}). Since $z<y$, inserting $z$ itself would overestimate $n$.

\section*{How the order changes with pressure}

Because $0<y<1$, the order lies in the interval $m/6<n<m$. To follow it through this interval, take the logarithm of (\ref{eq:Py}) and differentiate with respect to $y$:
\begin{equation}
5\,\frac{d\ln P}{dy}=\frac1y+\frac{6}{1-y}=\frac{1+5y}{y(1-y)} .
\end{equation}
Inverting this derivative and multiplying by $dn/dy=-5m/(1+5y)^2$ gives
\begin{equation}\label{eq:curvature}
\frac{dy}{d\ln P}=\frac{5y(1-y)}{1+5y},\qquad
\frac{dn}{d\ln P}=-\frac{25\,m\,y(1-y)}{(1+5y)^3}<0 .
\end{equation}
The hexamer fraction thus rises with pressure and the order falls. The plot of $\ln v$ against $\ln P$ is strictly concave, although the surface law (\ref{eq:rate}) is a pure power. Downward curvature of that plot is therefore insufficient evidence for saturation of the surface.

At low pressure, (\ref{eq:Py}) gives $y\simeq(P/p_*)^5$. At high pressure the term $u^6$ dominates in (\ref{eq:reduced}), so that $u\simeq(P/p_*)^{1/6}$. To leading order in each limit,
\begin{equation}
1-\frac nm\simeq5\left(\frac{P}{p_*}\right)^5\quad(P\ll p_*),\qquad
v\simeq k\,p_*^{\,m}\left(\frac{P}{p_*}\right)^{m/6}\quad(P\gg p_*).
\end{equation}
Between these limits the order passes through $m/2$ when $y=1/5$. By (\ref{eq:Py}) this happens at
\begin{equation}\label{eq:half}
P_{1/2}=\frac{5}{4^{6/5}}\,p_* .
\end{equation}

Suppose now that you extract an order from two rates $v_a$ and $v_b$, taken at pressures $P_a<P_b$ with hexamer fractions $y_a$ and $y_b$. Substituting $p_1=(1-y)P$ in (\ref{eq:rate}) gives
\begin{equation}\label{eq:vP}
v=kP^m(1-y)^m ,
\end{equation}
so the two-point order is
\begin{equation}\label{eq:secant}
\bar n=\frac{\ln(v_b/v_a)}{\ln(P_b/P_a)}
=m\left[1+\frac{\ln\left[(1-y_b)/(1-y_a)\right]}{\ln(P_b/P_a)}\right].
\end{equation}
By (\ref{eq:defn}), $\ln(v_b/v_a)$ is the integral of $n$ over $\ln P$, which makes $\bar n$ the average of the local order over the logarithmic interval. Since $n$ decreases with pressure, $n(P_b)<\bar n<n(P_a)$.

\section*{Other measures of the amount of HF}

Suppose first that you admit an amount $N$ of HF, counted in moles of formula units, to a closed volume $V$. Each hexamer contains six units, so the ideal gas law and (\ref{eq:dP}) give
\begin{equation}\label{eq:formal}
P_f\equiv\frac{NRT}{V}=p_1+6p_6=(1+5y)P .
\end{equation}
This formal pressure is the pressure the HF would exert if it were all monomer. Differentiating it with the help of (\ref{eq:basic}), we find
\begin{equation}\label{eq:dPf}
\frac{d\ln P_f}{d\ln p_1}=\frac{p_1+36p_6}{p_1+6p_6}
=\frac{1+35y}{1+5y}=1+\frac{30y}{1+5y}.
\end{equation}
The order with respect to the formal pressure is therefore
\begin{equation}\label{eq:nf}
n_f=\frac{d\ln v}{d\ln P_f}=m\,\frac{1+5y}{1+35y}.
\end{equation}
The ratio $n_f/n$ equals $(1+5y)^2/(1+35y)$, and $(1+35y)-(1+5y)^2=25y(1-y)$ is positive. Hence $n_f<n$: association lowers the order more when you count HF units than when you count molecules.

Suppose instead that you vary the flows of HF and nitrogen at fixed chamber pressure. Let $x$ be the HF fraction of the feed, with HF again counted in formula units, and take the chamber gas to have the same ratio of HF units to nitrogen as the feed. Since $P_f+p_N=p_t+5p_6$,
\begin{equation}\label{eq:feed}
x=\frac{P_f}{P_f+p_N}=\frac{P_f}{p_t(1+5z)}.
\end{equation}
At fixed $p_t$ the fraction $z$ is proportional to $p_1^{\,6}$, so $dz/d\ln p_1=6z$. Together with (\ref{eq:dPf}) this gives
\begin{equation}
\frac{d\ln x}{d\ln p_1}=1+\frac{30y}{1+5y}-\frac{30z}{1+5z}.
\end{equation}
Putting the two fractions over a common denominator, we obtain the order with respect to the feed fraction,
\begin{equation}\label{eq:nx}
n_x=\left(\frac{\partial\ln v}{\partial\ln x}\right)_{T,\,p_t}
=m\left[1+\frac{30(y-z)}{(1+5y)(1+5z)}\right]^{-1}.
\end{equation}
The function $30z/(1+5z)$ increases with $z$, and $0<z<y$, so $n_f<n_x<m$. In the limit of strong dilution at fixed $P$, the fraction $z$ tends to zero and $n_x$ tends to $n_f$. A plot against the nominal pressure $xp_t$ has the slope (\ref{eq:nx}), whereas (\ref{eq:result}) belongs to a plot against the sum of the actual partial pressures.

Equations (\ref{eq:result}) and (\ref{eq:formal}) also let you recover the monomer order without knowing $p_*$. Eliminating $1+5y$ between them gives
\begin{equation}\label{eq:recover}
m=n\,\frac{P_f}{P}.
\end{equation}
In a closed volume, $P_f$ follows from the amount of HF admitted, and $P$ from the chamber pressure less the nitrogen pressure. These two pressures and the local slope $n$ determine $m$.

\section*{Numerical illustration}

Take nitrogen-diluted HF with $P=20$~kPa at a chamber pressure $p_t=100$~kPa. For the model oxide I assume a monomer order $m=2$, and for the model vapour I assume $p_*=30$~kPa at the working temperature. The following numbers are results of the model with these two assumed parameters; the constant $k$ cancels from all of them.

The positive root of (\ref{eq:reduced}) is $u=0.6134$. It gives $p_1=18.40$~kPa, $p_6=1.60$~kPa and $y=0.0799$. Equation (\ref{eq:result}) then yields
\begin{equation}
n=\frac{m}{1+5y}=1.43,\qquad 1+5y=1.40.
\end{equation}
By (\ref{eq:vP}), the rate is $(1-y)^m=0.847$ times that of a purely monomeric vapour at the same $P$, while the order is $0.715$ times the monomer order. The whole-gas hexamer fraction is $z=0.0160$, and inserting it in place of $y$ would give the incorrect order $1.85$.

The local order falls from $1.96$ at $P_a=10$~kPa to $0.948$ at $P_b=30$~kPa, passing through $m/2$ at $P_{1/2}=28.4$~kPa. From the rates at the two ends of this interval you would obtain, by (\ref{eq:secant}), $\bar n=1.55$.

At $P=20$~kPa the formal pressure is $P_f=28.0$~kPa and the feed fraction is $x=0.259$, and equations (\ref{eq:nf}) and (\ref{eq:nx}) give $n_f=0.737$ and $n_x=0.882$. The same surface, of order $2$ in the monomer, thus responds less than linearly to the amount of HF admitted or to the feed fraction, and more than linearly, with order $1.43$, to the total HF-species pressure.